# From the Colle-Salvetti Pair Factor to the LYP Functional: a numerical check

```python
"""Colle-Salvetti (CS) correlation energy and its conversion to LYP.

Result under test (Hartree atomic units, closed shell):
  E_c = -a Int {rho + b rho^(-2/3) (t - 2 tW) exp(-c x)} / (1 + d x),
  x = rho^(-1/3), t = tau - lap(rho)/8, tW = (|grad rho|^2/rho - lap rho)/8.
Its form follows, for large beta and small |K|, from the pair factor 1-phi with
  phi = exp(-beta^2 r^2) [1 - Phi (1 + r/2)],  beta = q rho(R)^(1/3),
where R is the pair midpoint and r the separation. LYP replaces t by
  CF rho^(5/3) + |grad rho|^2/(72 rho) + lap(rho)/24.
P is the Hartree-Fock pair density, normalized to N(N-1)/2.
K = lap_r P / (6 P beta^2) is its scaled curvature at r = 0.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from pyscf import gto, scf, fci, dft
from pyscf.dft import numint, libxc

pi = np.pi
HARTREE_EV = physical_constants['Hartree energy in eV'][0]
CF = 0.3 * (3 * pi**2)**(2 / 3)
q = 2.29                                     # published CS parameter
PUBLISHED = (0.04918, 0.132, 0.2533, 0.349)  # published a, b, c, d


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# ---- cusp: the 1/r singularity of the relative equation must cancel ----
r_s, b_s, F_s = sp.symbols('r beta Phi', positive=True)
factor = 1 - sp.exp(-b_s**2 * r_s**2) * (1 - F_s * (1 + r_s / 2))
singular = r_s * (-sp.diff(factor, r_s, 2)
                  - 2 * sp.diff(factor, r_s) / r_s + factor / r_s)
assert sp.simplify(singular.subs(r_s, 0) if singular.subs(r_s, 0).is_finite
                   else sp.limit(singular, r_s, 0)) == 0

# ---- radial integrals by quadrature in s = beta r ----
s, ws = gauss(200, 0.0, 8.0)


def sum_rule_phi(beta, K):
    g = ws * s**2 * (1 + K * s**2) * np.exp(-s**2)
    return g.sum() / (g * (1 + s / (2 * beta))).sum()


def radial_energy(beta, K, Phi):
    phi = np.exp(-s**2) * (1 - Phi * (1 + s / (2 * beta)))
    return 4 * pi / beta**2 * np.sum(
        ws * s * (1 + K * s**2) * (phi**2 - 2 * phi))


A1x2 = 1 - pi / 4
A2 = 0.25 - pi / (8 * np.sqrt(2)) + pi / 32
kappa = A2 / A1x2
lam = (1 / 8 - pi / (32 * np.sqrt(2))) / A1x2
gam = (1 - kappa + 2 * lam) / 3
for beta in (0.5, q, 10.0):
    D = 1 + np.sqrt(pi) * beta
    Phi0 = np.sqrt(pi) * beta / D
    assert abs(sum_rule_phi(beta, 0.0) - Phi0) < 1e-11
    closed = 4 * pi / beta**2 * (A2 / D**2 - A1x2 / D)
    assert abs(radial_energy(beta, 0.0, Phi0) / closed - 1) < 1e-10
    K = 0.2
    odds = np.sqrt(pi) * beta * (1 + 1.5 * K) / (1 + 2 * K)
    assert abs(sum_rule_phi(beta, K) - odds / (1 + odds)) < 1e-11

beta, dK = 300.0, 1e-4
u = 1 / (np.sqrt(pi) * beta)
lead = -4 * pi / beta**2 * A1x2 * u
e_zero = radial_energy(beta, 0.0, sum_rule_phi(beta, 0.0))
slope = (radial_energy(beta, dK, sum_rule_phi(beta, dK))
         - radial_energy(beta, -dK, sum_rule_phi(beta, -dK))) / (2 * dK)
assert abs(e_zero / lead - (1 - (1 + kappa) * u)) < 5e-5
assert abs(slope / lead - 1.5 * (1 - (1 + kappa + gam) * u)) < 5e-5
DERIVED = (np.sqrt(pi) * A1x2 / q**3, 1 / q**2,
           gam / (np.sqrt(pi) * q), (1 + kappa) / (np.sqrt(pi) * q))
b_frozen = 2 / (3 * q**2) * (8 - 3 * pi) / (8 - 2 * pi)
beta = 1e4
Phi0 = sum_rule_phi(beta, 0.0)
frozen_slope = (radial_energy(beta, dK, Phi0)
                - radial_energy(beta, -dK, Phi0)) / (2 * dK)
ratio = frozen_slope / radial_energy(beta, 0.0, Phi0)
assert abs(ratio * 2 / (3 * q**2) - b_frozen) < 1e-4 and b_frozen < 0


# ---- gradient expansion against exact orbitals of a modulated gas ----
def modulated_gas(V0=0.2, k0=0.2, mu=1.0, nk=100, nmax=20, nx=64):
    length = 2 * pi / k0
    x = np.arange(nx) * length / nx
    G = k0 * np.arange(-nmax, nmax + 1)
    waves = np.exp(1j * np.outer(x, G))
    hop = V0 / 2 * (np.eye(len(G), k=1) + np.eye(len(G), k=-1))
    rho, tau = np.zeros(nx), np.zeros(nx)
    for k in ((np.arange(nk) + 0.5) / nk - 0.5) * k0:
        e, c = np.linalg.eigh(np.diag((k + G)**2 / 2) + hop)
        c, room = c[:, e < mu], mu - e[e < mu]
        psi2 = abs(waves @ c)**2
        dpsi2 = abs(waves @ ((k + G)[:, None] * c))**2
        rho += psi2 @ (room / pi) / (length * nk)
        tau += (dpsi2 @ (room / (2 * pi))
                + psi2 @ (room**2 / (2 * pi))) / (length * nk)
    freq = 2j * pi * np.fft.fftfreq(nx, length / nx)
    ft = np.fft.fft(rho)
    d1 = np.fft.ifft(freq * ft).real
    d2 = np.fft.ifft(freq**2 * ft).real
    t = tau - d2 / 8
    second = d1**2 / (72 * rho) + d2 / 24
    err = np.max(abs(t - CF * rho**(5 / 3) - second)) / np.max(abs(second))
    w = mu - V0 * np.cos(k0 * x)
    L = -V0 * k0**2 * np.cos(k0 * x)
    g2 = (V0 * k0 * np.sin(k0 * x))**2
    A0 = 2**1.5 / (3 * pi**2)
    r2 = A0 * (-L / (16 * w**0.5) - g2 / (64 * w**1.5))
    t2 = A0 * (-L * w**0.5 / 8 + 3 * g2 / (64 * w**0.5))
    err_r = np.max(abs(rho - A0 * w**1.5 - r2)) / np.max(abs(r2))
    err_t = np.max(abs(t - 0.6 * A0 * w**2.5 - t2)) / np.max(abs(t2))
    return err, err_r, err_t


gas_err = modulated_gas()
assert max(gas_err) < 0.05   # remaining terms are of fourth order


# ---- atoms ----
def orbital_fields(mf, coords):
    ao = numint.eval_ao(mf.mol, coords, deriv=2)
    p = ao @ mf.mo_coeff[:, mf.mo_occ > 0]
    rho = 2 * np.sum(p[0]**2, axis=1)
    grad = 4 * np.sum(p[0] * p[1:4], axis=2)
    tau = np.sum(p[1:4]**2, axis=(0, 2))
    lap = 4 * np.sum(p[0] * (p[4] + p[7] + p[9]), axis=1) + 4 * tau
    g2 = np.sum(grad**2, axis=0)
    return rho, grad, g2, lap, tau - lap / 8


def cs_energy(weights, rho, t, tW, constants):
    a, b, c, d = constants
    x = rho**(-1 / 3)
    top = rho + b * rho**(-2 / 3) * (t - 2 * tW) * np.exp(-c * x)
    return -a * np.sum(weights * top / (1 + d * x))


def expanded_t(rho, g2, lap):
    return CF * rho**(5 / 3) + g2 / (72 * rho) + lap / 24


atoms, results = {}, {}
for name, basis in (('He', 'cc-pvqz'), ('Ne', 'cc-pvtz')):
    mol = gto.M(atom=name + ' 0 0 0', basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    atoms[name] = mf
    grid = dft.gen_grid.Grids(mol)
    grid.level = 6
    grid.build()
    rho, grad, g2, lap, t = orbital_fields(mf, grid.coords)
    keep = rho > 1e-12
    rho, grad, g2, lap, t = (rho[keep], grad[:, keep], g2[keep],
                             lap[keep], t[keep])
    w = grid.weights[keep]
    tW = (g2 / rho - lap) / 8
    t_ge = expanded_t(rho, g2, lap)
    lib = libxc.eval_xc(',LYP', np.vstack([rho, grad]), spin=0, deriv=1)[0]
    res = dict(T=np.sum(w * t), Tge=np.sum(w * t_ge),
               cs=cs_energy(w, rho, t, tW, PUBLISHED),
               lyp=cs_energy(w, rho, t_ge, tW, PUBLISHED),
               lib=np.sum(w * rho * lib),
               der=cs_energy(w, rho, t, tW, DERIVED))
    kin = np.einsum('ij,ji', mol.intor('int1e_kin'), mf.make_rdm1())
    assert abs(res['T'] / kin - 1) < 1e-4
    assert abs(res['lyp'] - res['lib']) < 3e-5
    results[name] = res

# ---- pair-density curvature of neon by finite differences ----
ne = atoms['Ne']
occ = ne.mo_coeff[:, ne.mo_occ > 0]


def pair_density(r1, r2):
    p1 = numint.eval_ao(ne.mol, r1) @ occ
    p2 = numint.eval_ao(ne.mol, r2) @ occ
    gamma = 2 * np.sum(p1 * p2, axis=1)
    return 0.5 * (4 * np.sum(p1**2, axis=1) * np.sum(p2**2, axis=1)
                  - gamma**2 / 2)


pts = np.array([[0.0, 0.0, 0.5], [0.2, 0.3, 0.1],
                [0.6, -0.4, 0.3], [0.1, 0.9, -0.5]])
h = 0.002
curv_fd = np.zeros(len(pts))
for axis in np.eye(3):
    shift = h / 2 * axis
    curv_fd += 2 * (pair_density(pts + shift, pts - shift)
                    - pair_density(pts, pts)) / h**2
rho_p, _, g2_p, lap_p, t_p = orbital_fields(ne, pts)
tW_p = (g2_p / rho_p - lap_p) / 8
curv = rho_p * (t_p - 2 * tW_p)
assert np.all(abs(curv_fd - curv) < 2e-3 * rho_p * (abs(t_p) + abs(tW_p)))
assert np.allclose(pair_density(pts, pts), rho_p**2 / 4, rtol=1e-10)

# ---- helium: pair integral without Taylor expansion ----
he = atoms['He']
rad = np.linspace(0, 21, 6001)
line = np.column_stack([0 * rad, 0 * rad, rad])
psi_he = numint.eval_ao(he.mol, line) @ he.mo_coeff[:, 0]
log_rho = CubicSpline(rad, np.log(2 * psi_he**2))


def helium_pair(nR, nr, nc):
    """Energy and pair-number error for fixed and for sum-rule Phi."""
    y, wy = gauss(nR, 0, 1)
    R, wR = 10 * y**2, 20 * y * wy
    y, wy = gauss(nr, 0, 1)
    r, wr = 20 * y**2, 40 * y * wy
    c, wc = gauss(nc, 0, 1)
    base = R[:, None, None]**2 + r[None, :, None]**2 / 4
    cross = R[:, None, None] * r[None, :, None] * c
    far = np.sqrt(base + cross)
    near = np.sqrt(np.maximum(base - cross, 0))
    P = np.exp(log_rho(far) + log_rho(near)) / 4
    shell = 4 * pi * r**2 * wr * (P @ wc)      # angular average included
    outer = 4 * pi * R**2 * wR
    bet = q * np.exp(log_rho(R) / 3)[:, None]
    damp = np.exp(-(bet * r)**2)
    fixed = np.sqrt(pi) * bet / (1 + np.sqrt(pi) * bet)
    ruled = (np.sum(shell * damp, axis=1)
             / np.sum(shell * damp * (1 + r / 2), axis=1))[:, None]
    out = [outer @ shell.sum(axis=1)]
    for Phi in (fixed, ruled):
        phi = damp * (1 - Phi * (1 + r / 2))
        hole = shell * (phi**2 - 2 * phi)
        out += [outer @ (hole / r).sum(axis=1), outer @ hole.sum(axis=1)]
    return np.array(out)


pair = helium_pair(80, 120, 48)
coarse = helium_pair(60, 90, 36)
assert abs(pair[0] - 1) < 2e-3
assert np.max(abs(pair[[1, 3]] - coarse[[1, 3]])) < 5e-5

# ---- helium: full CI in the same basis, split into its parts ----
solver = fci.FCI(he)
e_fci, ci = solver.kernel()
dm_mo = solver.make_rdm1(ci, he.mo_coeff.shape[1], he.mol.nelec)
change = he.mo_coeff @ dm_mo @ he.mo_coeff.T - he.make_rdm1()
Ec = e_fci - he.e_tot
dT = np.einsum('ij,ji', he.mol.intor('int1e_kin'), change)
dVn = np.einsum('ij,ji', he.mol.intor('int1e_nuc'), change)
dVee = Ec - dT - dVn
assert dT > 0.5 * abs(Ec)    # unchanged one-matrix is not a small error

# ---- uniform gas ----
rs = np.array([1.0, 2.0, 5.0])
n = 3 / (4 * pi * rs**3)
a, b, c, d = PUBLISHED
x = n**(-1 / 3)
gas_lyp = -a * (1 + b * CF * np.exp(-c * x)) / (1 + d * x)
gas_lib = libxc.eval_xc(',LYP', np.vstack([n, np.zeros((3, 3))]),
                        spin=0, deriv=1)[0]
assert np.allclose(gas_lyp, gas_lib, rtol=1e-5)
gas_pw = libxc.eval_xc(',LDA_C_PW', n, spin=0, deriv=1)[0]

# ---- output ----
print(f"q (dimensionless): {q}")
print(f"kappa, lambda, gamma: {kappa:.4f} {lam:.4f} {gam:.4f}")
for label, vals in (('published', PUBLISHED), ('derived', DERIVED)):
    print(f"{label} a b c d (a.u.): " + " ".join(f"{v:.5f}" for v in vals))
print(f"b with curvature-free Phi (a.u.): {b_frozen:.4f}")
print(f"CF (a.u.): {CF:.4f}")
print("modulated gas: mu 1.0, amplitude 0.2 hartree, wavenumber 0.2 /bohr")
print("relative error of second-order terms, t[rho], rho[V], t[V]: "
      + " ".join(f"{v:.4f}" for v in gas_err))
print("Ne at 0.5 bohr from nucleus, cc-pVTZ (t, tW not basis-converged), all in a.u.:")
print(f"  rho {rho_p[0]:.4f}  t {t_p[0]:.4f}  tW {tW_p[0]:.4f}")
print(f"  expanded t {expanded_t(rho_p, g2_p, lap_p)[0]:.4f}")
print(f"  curvature formula {curv[0]:.4f}, difference {curv_fd[0]:.4f}")
for name in ('He', 'Ne'):
    v = results[name]
    print(f"{name} kinetic energy HF (hartree): {v['T']:.4f}")
    print(f"{name} kinetic energy, expanded t (hartree): {v['Tge']:.4f}")
    print(f"{name} E_c CS, published constants (hartree): {v['cs']:.5f}")
    print(f"{name} E_c LYP, Laplacian form (hartree): {v['lyp']:.5f}")
    print(f"{name} E_c LYP, libxc (hartree): {v['lib']:.5f}")
    print(f"{name} E_c CS form, derived constants (hartree): {v['der']:.5f}")
    print(f"{name} E_c CS and LYP (eV): {v['cs'] * HARTREE_EV:.3f} "
          f"{v['lyp'] * HARTREE_EV:.3f}")
print(f"He pair integral, curvature-free Phi (hartree): {pair[1]:.4f}")
print(f"He change of pair number, same Phi: {pair[2]:.4f}")
print(f"He pair integral, sum-rule Phi (hartree): {pair[3]:.4f}")
print(f"He change of pair number, same Phi: {pair[4]:.4f}")
print(f"He full-CI E_c, cc-pVQZ (hartree): {Ec:.5f}")
print(f"  kinetic part (hartree): {dT:.5f}")
print(f"  nuclear-attraction part (hartree): {dVn:.5f}")
print(f"  electron-repulsion part (hartree): {dVee:.5f}")
for i in range(3):
    print(f"uniform gas rs={rs[i]:.0f} bohr, LYP and PW92 "
          f"(hartree/electron): {gas_lyp[i]:.4f} {gas_pw[i]:.4f}")
print("checks complete")
```

Output:

```
q (dimensionless): 2.29
kappa, lambda, gamma: 0.3285 0.2590 0.3965
published a b c d (a.u.): 0.04918 0.13200 0.25330 0.34900
derived a b c d (a.u.): 0.03167 0.19069 0.09769 0.32730
b with curvature-free Phi (a.u.): -0.1055
CF (a.u.): 2.8712
modulated gas: mu 1.0, amplitude 0.2 hartree, wavenumber 0.2 /bohr
relative error of second-order terms, t[rho], rho[V], t[V]: 0.0021 0.0019 0.0012
Ne at 0.5 bohr from nucleus, cc-pVTZ (t, tW not basis-converged), all in a.u.:
  rho 2.2802  t 11.6017  tW 3.3611
  expanded t 11.0479
  curvature formula 11.1259, difference 11.1258
He kinetic energy HF (hartree): 2.8615
He kinetic energy, expanded t (hartree): 2.8784
He E_c CS, published constants (hartree): -0.04158
He E_c LYP, Laplacian form (hartree): -0.04378
He E_c LYP, libxc (hartree): -0.04378
He E_c CS form, derived constants (hartree): -0.01594
He E_c CS and LYP (eV): -1.132 -1.191
Ne kinetic energy HF (hartree): 128.5317
Ne kinetic energy, expanded t (hartree): 127.8111
Ne E_c CS, published constants (hartree): -0.37572
Ne E_c LYP, Laplacian form (hartree): -0.38367
Ne E_c LYP, libxc (hartree): -0.38367
Ne E_c CS form, derived constants (hartree): -0.25008
Ne E_c CS and LYP (eV): -10.224 -10.440
He pair integral, curvature-free Phi (hartree): -0.0422
He change of pair number, same Phi: -0.0123
He pair integral, sum-rule Phi (hartree): -0.0240
He change of pair number, same Phi: 0.0008
He full-CI E_c, cc-pVQZ (hartree): -0.04090
  kinetic part (hartree): 0.04065
  nuclear-attraction part (hartree): -0.00301
  electron-repulsion part (hartree): -0.07853
uniform gas rs=1 bohr, LYP and PW92 (hartree/electron): -0.0394 -0.0598
uniform gas rs=2 bohr, LYP and PW92 (hartree/electron): -0.0270 -0.0448
uniform gas rs=5 bohr, LYP and PW92 (hartree/electron): -0.0135 -0.0282
checks complete
```
